# Image energy of a Gaussian charge in a neutralised cubic cell, part 2

A Gaussian charge of fixed shape is repeated in a periodic cell with a neutralising background. The problem is to find how much its energy per cell differs from that of the same charge alone in vacuum.

Gaussian units are used, with \(e^2=1.439965\) eV nm. The charge \(q\) has density \(\rho\), width (standard deviation) \(s\) along each axis and second moment \(Q=\int\rho r^2d^3r=3qs^2\). The cubic cell has edge \(L\), volume \(V=L^3\), lattice vectors \(\mathbf R\) and reciprocal vectors \(\mathbf G\). The full periodic density is

\[
n(\mathbf r)=\sum_{\mathbf R}\rho(\mathbf r-\mathbf R)-\frac{q}{V}.
\]

Its potential \(\phi_{\rm per}\) obeys \(\nabla^2\phi=-4\pi n\) and has zero cell average; \(\phi_{\rm iso}\) is the potential of the isolated charge. The Fourier transform is

\[
\tilde\rho(\mathbf k)=\int\rho(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d^3r=q\,e^{-k^2s^2/2}.
\]

The periodic energy is

\[
E_{\rm per}=\frac{2\pi}{V}\sum_{\mathbf G\neq0}\frac{|\tilde\rho(\mathbf G)|^2}{G^2}=\frac{2\pi q^2}{V}\,S(s^2),
\]

\[
S(t)=\sum_{\mathbf G\ne0}\frac{e^{-G^2t}}{G^2}
=-\frac{\alpha L^2}{4\pi}+t+\frac{V}{4\pi^{3/2}\sqrt t}-\frac{V}{4\pi}\sum_{\mathbf R\neq0}\frac{{\rm erfc}(R/2\sqrt t)}{R}.
\]

The term in \(1/\sqrt t\) is the isolated part. At the centre of a Gaussian of width \(w\), \(\phi_{\rm per}(0)=\frac{4\pi q}{V}S(w^2/2)\).

The image energy \(E_{\rm im}=E_{\rm per}-E_{\rm iso}\), periodic minus isolated, is

\[
E_{\rm im}=-\frac{\alpha q^2}{2L}+\frac{2\pi qQ}{3V}+T(s),\qquad
T(s)=-\frac{q^2}{2}\sum_{\mathbf R\ne0}\frac{{\rm erfc}(R/2s)}{R}.
\]

These are the point-charge term, the \(Q\) term and an exponentially small remainder, for which

\[
{\rm erfc}(x)<\frac{e^{-x^2}}{\sqrt\pi\,x}\qquad(x>0).
\]

The number \(\alpha\) depends only on the lattice: \(-\alpha q/L\) is the potential at a point charge due to its images and the background, when the cell average of the total potential is zero.

The example has \(q=1e\), \(s=0.10\) nm, \(Q=0.0300\) \(e\) nm² and \(L=1.0\) nm, with an image energy of \(-1.95\) eV in vacuum.

### The constant from neutral cubes

To find \(\alpha\) without the Fourier sum, fill space with cubes, each holding a point charge \(q\) at its centre and its own share of background. Let \(n_0\) be the density of one such cube and \(u(\mathbf r)\) its potential. The cube is neutral, and inversion symmetry removes its dipole and octupole. Cubic symmetry makes \(\int n_0x_ix_jd^3r\) proportional to \(\delta_{ij}\), so there is no quadrupole field either. The potential falls at least as fast as \(r^{-5}\), and the sum \(\sum_{\mathbf R}u(\mathbf r-\mathbf R)\) converges absolutely away from the charges.

This sum solves the same Poisson equation as the zero-average potential. Their difference is periodic and harmonic, hence constant, and the constant is the cell average of the sum, \(\frac1V\int u\,d^3r\) over all space. That integral is the \(k\to0\) limit of \(4\pi\tilde n_0(\mathbf k)/k^2\). Expanding \(e^{-i\mathbf k\cdot\mathbf r}\), the terms of order zero and one vanish, and the next is

\[
\tilde n_0(\mathbf k)\approx-\frac12\int n_0(\mathbf k\cdot\mathbf r)^2d^3r=-\frac{k^2}{6}\int n_0r^2d^3r .
\]

The point charge at the centre has no second moment. In the background each axis has mean square \(L^2/12\), so \(\int n_0r^2d^3r=-q\cdot3L^2/12=-qL^2/4\). The average is

\[
\frac1V\int u\,d^3r=-\frac{2\pi}{3V}\left(-\frac{qL^2}{4}\right)=\frac{\pi q}{6L}.
\]

It must be subtracted. With \(L=1\), and a large cube of odd edge \(a\) centred on the origin,

\[
\alpha=\lim_{a\to\infty}\left[\int_{\rm cube}\frac{d^3r}{r}-\sum_{\mathbf R\neq0}^{\rm cube}\frac1R\right]+\frac\pi6 .
\]

The integral scales as \(a^2\). For the unit cube, write \(\frac1r=\frac{2}{\sqrt\pi}\int_0^\infty e^{-\tau^2r^2}d\tau\). Each axis then gives \(\int_{-1/2}^{1/2}e^{-\tau^2x^2}dx=\sqrt\pi\,{\rm erf}(\tau/2)/\tau\), and

\[
\int_{\rm unit\ cube}\frac{d^3r}{r}=\frac{2}{\sqrt\pi}\int_0^\infty\left[\frac{\sqrt\pi\,{\rm erf}(\tau/2)}{\tau}\right]^3d\tau=2.3800774 .
\]

One cube alone gives \(2.3801+0.5236=2.9037\). With \(a=3\) there are 6, 12 and 8 neighbours at distances 1, \(\sqrt2\) and \(\sqrt3\), and

\[
9\times2.38008-\left(6+\frac{12}{\sqrt2}+\frac{8}{\sqrt3}\right)+0.52360=2.8402 .
\]

The omitted cubes contribute as \(R^{-5}\) each, and their number grows as \(R^2dR\), so the error falls as \(a^{-2}\). Edges of 41 and 81 give 2.8373127 and 2.8373014. Removing the \(a^{-2}\) error gives

\[
\alpha=\frac{81^2(2.8373014)-41^2(2.8373127)}{81^2-41^2}=2.8372975 .
\]

This value enters a test of the complete formula. The Fourier sum, minus the isolated field energy found by quadrature, was compared with the formula at \(L=1.0\) nm for \(s=0.08\), 0.10, 0.15, 0.20 and 0.30 nm, and at \(L=2.0\) nm for \(s=0.10\) nm. The largest difference was \(2.4\times10^{-11}\) \(e^2\)/nm.

### Where the Q term acts

Define the image potential \(\phi_{\rm im}=\phi_{\rm per}-\phi_{\rm iso}\). Because \(\phi_{\rm per}\) has zero average, the background does not contribute to \(\frac12\int_{\rm cell}n\phi_{\rm per}\,d^3r\), and

\[
E_{\rm im}=\frac12\int\rho\,\phi_{\rm im}\,d^3r .
\]

Near the centre, where the tails of the neighbours are negligible, the only source of \(\phi_{\rm im}\) is the background: \(\nabla^2\phi_{\rm im}=4\pi q/V\). Let \(f(r)\) be the average of \(\phi_{\rm im}\) over directions. Then

\[
\frac{1}{r^2}\frac{d}{dr}\left(r^2\frac{df}{dr}\right)=\frac{4\pi q}{V}
\quad\Rightarrow\quad \frac{df}{dr}=\frac{4\pi q\,r}{3V}
\quad\Rightarrow\quad f(r)=f(0)+\frac{2\pi q\,r^2}{3V}.
\]

The constant of the first integration is zero because \(f\) is regular at the centre. The value \(f(0)\) follows from \(\phi_{\rm per}(0)=(4\pi q/V)S(s^2/2)\) after the isolated part is removed:

\[
f(0)=\frac{4\pi q}{V}\left(-\frac{\alpha L^2}{4\pi}+\frac{s^2}{2}\right)=-\frac{\alpha q}{L}+\frac{2\pi Q}{3V}.
\]

Since \(\rho\) is spherical, it samples only the average \(f\). Therefore

\[
E_{\rm im}=\frac12\left[q\left(-\frac{\alpha q}{L}+\frac{2\pi Q}{3V}\right)+\frac{2\pi qQ}{3V}\right]
=-\frac{\alpha q^2}{2L}+\frac{2\pi qQ}{3V}.
\]

Half of the \(Q\) term comes from a uniform shift of the potential, and half from the curvature that the background produces.

The shift has a simple origin. A Gaussian has a weaker potential near its centre than a point charge. The space integral of the difference is the \(k\to0\) limit of \(4\pi q(e^{-k^2s^2/2}-1)/k^2\), which is \(-2\pi qs^2=-2\pi Q/3\). Restoring a zero cell average raises the potential everywhere by \(2\pi Q/(3V)\). This division into halves depends on the zero-average convention, but the energy does not.

The expression for \(f(r)\) was tested against the angular average of the Fourier series at \(r=0.05\), 0.10 and 0.20 nm, for \(s=0.10\) nm and \(L=1.0\) nm. It held within \(10^{-7}\) \(e\)/nm.

### Several Gaussians at one centre

A localised charge may have a compact positive part and a wider negative cloud. Let charges \(q_i\) of widths \(s_i\) share one centre, with \(q=\sum_iq_i\) and \(Q=3\sum_iq_is_i^2\). Then

\[
|\tilde\rho(\mathbf k)|^2=\sum_{ij}q_iq_j\,e^{-k^2s_{ij}^2},\qquad s_{ij}^2=\frac{s_i^2+s_j^2}{2}.
\]

The energy is linear in \(|\tilde\rho|^2\), so each pair contributes as one Gaussian of width \(s_{ij}\). The point-charge terms add to \(-\alpha q^2/(2L)\). The inverse-volume terms add to

\[
\frac{2\pi}{V}\sum_{ij}q_iq_j\frac{s_i^2+s_j^2}{2}
=\frac{2\pi}{V}\,q\sum_iq_is_i^2=\frac{2\pi qQ}{3V}.
\]

The first equality holds because the two halves of the double sum are equal, and in each one the free index sums to \(q\). The formula keeps its form, with a separate erfc remainder for each pair. In the limit \(q=0\) both power-law terms vanish, as they should for a neutral spherical object, which has no field outside its own tails.

The sign of the \(Q\) term is no longer fixed. Take \(+2e\) of width 0.05 nm and \(-1e\) of width 0.15 nm. The total charge is \(+1e\), but

\[
Q=3\left[2(0.05)^2-(0.15)^2\right]=-0.0525\ e\,{\rm nm}^2 .
\]

At \(L=1.0\) nm the \(Q\) term is \(-0.1583\) eV. The two-term sum is \(-2.20114\) eV and the direct image energy \(-2.20115\) eV. The difference has the size of the remainder of the cloud with its own images: the bound on erfc gives \(1.1\times10^{-5}\) eV for its six nearest neighbours.

### An elongated charge

Now let the widths \(s_x,s_y,s_z\) differ, and write \(s_i^2=\bar s^2+d_i\) with \(\sum_id_i=0\). The moment is \(Q=3q\bar s^2\), as for a sphere of width \(\bar s\). The squared transform becomes

\[
|\tilde\rho(\mathbf k)|^2=q^2e^{-k^2\bar s^2}\left[1-D+\tfrac12D^2-\cdots\right],\qquad D=\sum_id_ik_i^2 .
\]

The leading 1 reproduces the spherical result. In the term linear in \(D\), cubic symmetry lets each \(G_i^2\) be replaced by \(G^2/3\) under the sum. The result is proportional to \(\sum_id_i=0\). The isolated integral vanishes for the same reason.

The quadratic term contains \(D^2/k^2\), which vanishes at \(k=0\), so leaving out \(\mathbf G=0\) costs nothing. Poisson summation turns the sum over \(\mathbf G\) into one over \(\mathbf R\), whose \(\mathbf R=0\) member is the isolated energy. In real space \(k_i^2\) becomes \(-\partial_i^2\), and \(4\pi e^{-k^2\bar s^2}/k^2\) is the potential of a unit Gaussian, equal to \(1/R\) outside its tail. This leaves

\[
\Delta E\approx\frac{q^2}{4}\sum_{\mathbf R\neq0}\left(\sum_id_i\partial_i^2\right)^2\frac1R .
\]

One factor \(\frac12\) is that of the electrostatic energy, the other that of \(\frac12D^2\). Four derivatives of \(1/R\) scale as \(L^{-5}\). The next power of \(D\) brings two more derivatives and scales as \(L^{-7}\).

For a charge elongated along \(z\), put \(\delta=s_z^2-s_x^2\), so \(d_z=2\delta/3\) and \(d_x=d_y=-\delta/3\). Then \(\sum_id_i\partial_i^2=\delta(\partial_z^2-\frac13\nabla^2)\), and the Laplacian of \(1/R\) is zero away from the origin. The fourth \(z\) derivative follows from Taylor series. For a neighbour on the \(z\) axis, \(1/(L+z)\) has \(z^4\) coefficient \(1/L^5\), giving \(24/L^5\). For a neighbour on a side axis, \((L^2+z^2)^{-1/2}\) has coefficient \(3/(8L^5)\), giving \(9/L^5\). Two neighbours of the first kind and four of the second add to \(84/L^5\).

With side widths 0.080 nm and a long width 0.131 nm, \(Q\) is unchanged at 0.0300 \(e\) nm² and \(\delta=0.0108\) nm². At \(L=1.0\) nm the nearest neighbours give

\[
\Delta E\approx\frac{1.440\times(0.0108)^2}{4}\times84=0.0035\ {\rm eV}.
\]

The direct calculation gives 3.25 meV. Summed over all neighbours, the factor 84 falls to 74.6, which gives 3.13 meV, and the higher powers of \(D\) add 0.12 meV. The value depends on orientation: with the long axis along a body diagonal of the cube it is \(-2.0\) meV. Between \(L=1.6\) and 3.2 nm the computed remainder decays with power 5.01, as the derivation requires.

### Screening by a host

So far the space between the charges has been empty. In a uniform linear medium of permittivity \(\varepsilon\), every energy is divided by \(\varepsilon\). A solid cannot screen so completely at short distances. A simple interpolation is

\[
\frac{1}{\varepsilon(k)}=1-\left(1-\frac1\varepsilon\right)e^{-k^2l^2},
\]

which equals \(1/\varepsilon\) at long wavelengths and tends to 1 at short ones. The length \(l\) sets the crossover. This is a homogeneous model, not a calculation of any solid's response.

Multiplying \(q^2e^{-k^2s^2}\) by \(1/\varepsilon(k)\) gives two Gaussian terms: one of squared width \(s^2\) and weight 1, the other of squared width \(s^2+l^2\) and weight \(-(1-1/\varepsilon)\). Apart from exponential remainders, adding their image energies gives

\[
E_{\rm im}^{\rm scr}=-\frac{\alpha q^2}{2\varepsilon L}
+\frac{2\pi q^2}{V}\left[\frac{s^2}{\varepsilon}-\left(1-\frac1\varepsilon\right)l^2\right].
\]

This is measured from the isolated charge in the same medium. For \(\varepsilon=1\) it returns to the vacuum result, and for \(l=0\) to uniform screening. For \(\varepsilon>1\) the inverse-volume term changes sign at

\[
l=\frac{s}{\sqrt{\varepsilon-1}} .
\]

### Beside a charged defect in SiO₂

The width of 0.10 nm and the edge of 1.0 nm are rough sizes for a localised charged defect in an SiO₂ supercell. Of the two assumptions examined above, a vacuum between the charges and a spherical shape, the vacuum matters far more in this example. With a rough static permittivity of 3.9, uniform screening reduces the image energy from \(-1.95\) to \(-0.50\) eV. A chosen crossover length of 0.10 nm gives \(-0.57\) eV instead, and turns the inverse-volume term from \(+0.023\) to \(-0.044\) eV. The sign changes at \(l=0.059\) nm, so in this model it rests on a length that a macroscopic permittivity does not supply. The 0.10 nm is an illustration and is not derived from SiO₂. For purely electronic screening with \(\varepsilon=2\) the sign change moves to \(l=0.10\) nm, while a rough model dielectric function built on the valence density suggests a length nearer 0.04 nm, for which the term stays positive. The static value includes the motion of the ions. With the atoms held fixed, the smaller electronic permittivity, roughly 2, applies, and the uniform estimate lies between \(-0.98\) and \(-0.81\) eV for values from 2.0 to 2.4. These shifts far exceed the 3 meV from elongation in a cubic cell in vacuum. Atomic relaxation, band filling and alignment with the potential of the perfect host lie outside the model and need their own treatment.

Real SiO₂ cells need not be cubic. For the spherical Gaussian, the steps that gave the \(Q\) term used only the volume and the sums over \(\mathbf R\) and \(\mathbf G\), so in vacuum \(2\pi qQ/(3V)\) holds for any lattice, while the point-charge constant changes. The \(L^{-5}\) estimate for an elongated charge did use cubic symmetry, and it does not carry over to a cell of lower symmetry. There the term linear in \(D\) generally survives and falls as \(L^{-3}\), like the \(Q\) term. In a hexagonal cell with \(a=0.983\) and \(c=1.081\) nm the same elongated charge gives, in vacuum, \(-13\) meV with its long axis along \(c\) and \(+10\) meV with it along \(a\).

## Values computed for the example and the checks

```
INPUTS
charge q = 1 e; Gaussian width s = 0.10 nm
Coulomb factor e^2 (Gaussian units) = 1.439965 eV nm
second radial moment Q = 0.03000 e nm^2
MADELUNG CONSTANT (dimensionless)
integral of 1/r over unit cube = 2.3800774
cube sum, edge 41 cells: alpha = 2.8373127
cube sum, edge 81 cells: alpha = 2.8373014
extrapolated alpha = 2.8372975
IMAGE ENERGY IN VACUUM
isolated self-energy = 4.06206 eV
L = 1.0 nm: monopole term = -2.04280 eV
   Q term = 0.09048 eV
   sum of both terms = -1.95233 eV
   periodic energy per cell = 2.10974 eV
   direct image energy = -1.95233 eV
L = 1.5 nm: monopole term = -1.36187 eV
   Q term = 0.02681 eV
   sum of both terms = -1.33506 eV
   periodic energy per cell = 2.72700 eV
   direct image energy = -1.33506 eV
L = 2.0 nm: monopole term = -1.02140 eV
   Q term = 0.01131 eV
   sum of both terms = -1.01009 eV
   periodic energy per cell = 3.05197 eV
   direct image energy = -1.01009 eV
L = 1.0 nm result converted = -0.071747 hartree
exponential remainder, L = 1.0 nm = -6.64e-12 eV
largest formula error in tests = 2.4e-11 e^2/nm
CONCENTRIC CHARGES, L = 1.0 nm
+2 e of width 0.05 nm and -1 e of width 0.15 nm
Q = -0.05250 e nm^2
Q term = -0.15833 eV
two-term image energy = -2.20114 eV
direct image energy = -2.20115 eV
NEGLECTED EFFECTS, L = 1.0 nm
rough SiO2 relative permittivity = 3.9
image energy with uniform screening = -0.50060 eV
cubic term with uniform screening = 0.02320 eV
chosen screening length = 0.10 nm
cubic term with that length = -0.04408 eV
image energy with that length = -0.56787 eV
exponential remainder with that length = 1.84e-06 eV
cubic term changes sign at length = 0.0587 nm
elongated charge: widths 0.080, 0.080, 0.131 nm
elongated charge: energy left out = 3.254 meV
its decay power between L = 1.6 and 3.2 nm = 5.012
remainder for width 0.20 nm = -1.761 meV
```
